**Coordination, bond length and cohesion in the second-moment model**

The energy per atom is $zAe^{-pr}-\sqrt z\,\xi e^{-qr}$, where $z$ is the number of nearest neighbours, $r$ the bond length, $A$ and $\xi$ the repulsive and attractive strengths, and $p>q$ their decay rates. The bond length grows as $\ln z/[2(p-q)]$ and the cohesion scales as $z^{(p-2q)/[2(p-q)]}$, so this nearest-neighbour model favours close packing when $p>2q$. The program asserts both laws against numerical minimization for six ratios $q/p$, including the tie at $p=2q$ and the reversal beyond it. It also asserts the repulsion ratio at equal attraction, the energy-per-bond exponent, the curvature and the bulk modulus, and that a case with $p<q$ has a maximum instead of a minimum. For rough iron-like parameters the output gives 0.250 nm, 4.35 eV per atom and 161 GPa at $z=8$. Lattice sums reduce the advantage of fcc over bcc from 0.63 to 0.04 eV per atom. Sampled $s$ bands show that the square-root law holds within a factor of 1.23 over five lattices, and a rough gross exchange energy suggests that magnetism may affect the choice of structure in iron.

## Numerical verification

```python
"""
Result under test: for the energy per atom
    E(z, r) = z*A*exp(-p*r) - sqrt(z)*xi*exp(-q*r),   p > q,
the equilibrium bond length is [ln(p*A/(q*xi)) + ln(z)/2]/(p-q), and the
cohesive energy scales as z**((p-2q)/(2(p-q))), so high z wins only if p > 2q.
Symbols: z = number of nearest neighbours, r = bond length (nm),
A, xi = repulsive and attractive strengths (eV), p, q = decay rates (1/nm).
Numerical minimization, lattice sums and band sampling provide the
independent side of the tests.
"""
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar, brentq

A, XI, P, Q = 4000.0, 25.0, 40.0, 10.0
COORDINATIONS = np.array([1, 2, 3, 4, 6, 8, 12], dtype=float)


def repulsion(z, r, p=P):
    return z * A * np.exp(-p * r)


def attraction(z, r, q=Q):
    return np.sqrt(z) * XI * np.exp(-q * r)


def minimize_energy(function):
    found = minimize_scalar(function, bounds=(0.05, 1.0), method="bounded",
                            options={"xatol": 1e-10, "maxiter": 1000})
    assert found.success
    return found.x, -found.fun


def equilibrium(z, p=P, q=Q):
    return minimize_energy(
        lambda r: repulsion(z, r, p) - attraction(z, r, q))


def length_formula(z, p=P, q=Q):
    return (np.log(p * A / (q * XI)) + 0.5 * np.log(z)) / (p - q)


def cohesion_formula(z, p=P, q=Q):
    prefactor = (1 - q / p) * XI * (q * XI / (p * A)) ** (q / (p - q))
    return prefactor * z ** ((p - 2 * q) / (2 * (p - q)))


# Bond length, cohesion and preferred coordination from minimization.
for ratio in (0.2, 0.25, 0.4, 0.5, 0.6, 0.7):
    q_test = ratio * P
    numeric = np.array([equilibrium(z, P, q_test) for z in COORDINATIONS])
    lengths, energies = numeric.T
    assert np.allclose(lengths, length_formula(COORDINATIONS, P, q_test),
                       rtol=0, atol=1e-6)
    assert np.allclose(energies, cohesion_formula(COORDINATIONS, P, q_test),
                       rtol=1e-8, atol=0)
    if ratio < 0.5:
        assert np.argmax(energies) == len(COORDINATIONS) - 1
    elif ratio > 0.5:
        assert np.argmax(energies) == 0
    else:
        assert np.ptp(energies) < 1e-8 * energies[0]

# If attraction decays faster than repulsion, the stationary point is a maximum.
grid = np.linspace(0.001, 1.0, 20001)
reverse = 8 * 10.0 * np.exp(-10 * grid) - np.sqrt(8) * 25 * np.exp(-20 * grid)
top = np.argmax(reverse)
r_top = np.log(10 * 10 * np.sqrt(8) / (20 * 25)) / (10 - 20)
assert abs(grid[top] - r_top) < 1e-4
assert np.all(np.diff(reverse[:top + 1]) > 0)
assert np.all(np.diff(reverse[top:]) < 0)


# Repulsion at equal attraction, found by solving for each bond length.
def equal_attraction_ratio(q):
    target = attraction(8, equilibrium(8, P, q)[0], q)
    radii = [brentq(lambda r: np.log(attraction(z, r, q) / target), 0.01, 1.5)
             for z in (8, 12)]
    return repulsion(12, radii[1]) / repulsion(8, radii[0])


repulsion_ratios = {q: equal_attraction_ratio(q) for q in (10.0, 20.0, 25.0)}
for q_test, value in repulsion_ratios.items():
    assert abs(value - 1.5 ** (1 - P / (2 * q_test))) < 1e-8

table = np.array([equilibrium(z) for z in COORDINATIONS])
r8, e8 = equilibrium(8)
r12, e12 = equilibrium(12)
bond_slope = np.polyfit(np.log(COORDINATIONS),
                        np.log(2 * table[:, 1] / COORDINATIONS), 1)[0]
assert abs(bond_slope + P / (2 * (P - Q))) < 1e-7


# Curvature and bulk modulus by finite differences.
def energy8(r):
    return repulsion(8, r) - attraction(8, r)


step = 1e-4
curvature = (energy8(r8 + step) - 2 * energy8(r8)
             + energy8(r8 - step)) / step**2
assert abs(curvature / (P * Q * e8) - 1) < 1e-4
volume = 4 * r8**3 / (3 * np.sqrt(3))


def energy_of_volume(v):
    return energy8((3 * np.sqrt(3) * v / 4) ** (1 / 3))


dv = 1e-3 * volume
bulk = volume * (energy_of_volume(volume + dv) - 2 * energy_of_volume(volume)
                 + energy_of_volume(volume - dv)) / dv**2
assert abs(bulk / (P * Q * r8**2 * e8 / (9 * volume)) - 1) < 1e-3
bulk_gpa = bulk * constants.e * 1e27 / 1e9

# Further neighbours: distances are in units of the nearest-neighbour length.
axis = np.arange(-11, 12)
points = np.array(np.meshgrid(axis, axis, axis)).reshape(3, -1).T
norms = np.sqrt(np.sum(points**2, axis=1))
same_parity = np.all(points % 2 == points[:, :1] % 2, axis=1)
even_sum = np.sum(points, axis=1) % 2 == 0
distances = {"bcc": norms[same_parity & (norms > 0)] / np.sqrt(3),
             "fcc": norms[even_sum & (norms > 0)] / np.sqrt(2)}


def lattice_equilibrium(name, cutoff):
    scaled = distances[name][distances[name] < cutoff]

    def energy(r):
        return (A * np.sum(np.exp(-P * r * scaled))
                - XI * np.sqrt(np.sum(np.exp(-2 * Q * r * scaled))))
    return minimize_energy(energy)


shells = {cut: {name: lattice_equilibrium(name, cut) for name in distances}
          for cut in (1.1, 1.5, 4.0, 6.0)}
gaps = {cut: value["fcc"][1] - value["bcc"][1]
        for cut, value in shells.items()}
assert abs(shells[1.1]["bcc"][1] - e8) < 1e-8
assert abs(shells[1.1]["fcc"][1] - e12) < 1e-8
assert abs(gaps[1.5]) < 0.5 * gaps[1.1]
cutoff_shift = max(abs(shells[6.0][name][1] - shells[4.0][name][1])
                   for name in distances)
assert cutoff_shift < 1e-4

# Half-filled s bands: test the second moment and size the band-shape error.
cube = np.array(np.meshgrid([-1, 0, 1], [-1, 0, 1], [-1, 0, 1]))
cube = cube.reshape(3, -1).T
squares = np.sum(cube**2, axis=1)
neighbours = {
    "chain": np.array([[1, 0, 0], [-1, 0, 0]]),
    "square": cube[(squares == 1) & (cube[:, 2] == 0)],
    "sc": cube[squares == 1],
    "bcc": cube[squares == 3],
    "fcc": cube[squares == 2],
}


def band_coefficient(vectors, mesh):
    k = 2 * np.pi * (np.arange(mesh) + 0.5) / mesh
    kx, ky, kz = np.meshgrid(k, k, k, indexing="ij")
    band = np.zeros_like(kx)
    for x, y, z in vectors:
        band -= np.cos(x * kx + y * ky + z * kz)
    levels = np.sort(band.ravel())
    second_moment = np.mean(levels**2)
    assert abs(second_moment - len(vectors)) < 1e-9
    bond_energy = -2 * np.sum(levels[:levels.size // 2]) / levels.size
    return bond_energy / np.sqrt(second_moment)


coefficients = {name: band_coefficient(v, 48) for name, v in neighbours.items()}
coarse = {name: band_coefficient(v, 32) for name, v in neighbours.items()}
mesh_shift = max(abs(coefficients[n] - coarse[n]) for n in neighbours)
assert mesh_shift < 0.01
values = np.array(list(coefficients.values()))
counts = np.array([len(v) for v in neighbours.values()])
root_spread = values.max() / values.min()
linear = values / np.sqrt(counts)
linear_spread = linear.max() / linear.min()
assert root_spread < 1.4 and linear_spread > 2.0
shape_change = coefficients["fcc"] / coefficients["bcc"] - 1
shape_energy = attraction(8, r8) * abs(shape_change)

# Rough iron-like magnetic inputs; the kinetic cost is not included.
stoner, moment = 0.9, 2.2
exchange = stoner * moment**2 / 4
thermal = constants.k * 300 / constants.e

print(f"Inputs: A = {A:.0f} eV, xi = {XI:.0f} eV")
print(f"Inputs: p = {P:.0f} 1/nm, q = {Q:.0f} 1/nm")
print(f"Length slope 1/(2(p-q)) = {1 / (2 * (P - Q)):.5f} nm")
print(f"Cohesion exponent = {(P - 2 * Q) / (2 * (P - Q)):.4f}")
print(f"Energy-per-bond exponent (fit) = {bond_slope:.4f}")
print("z, bond length (nm), cohesion (eV/atom), energy per bond (eV)")
for z, (length, energy) in zip(COORDINATIONS, table):
    print(f"{z:2.0f}  {length:.4f}  {energy:.3f}  {2 * energy / z:.3f}")
print(f"z=8 repulsion R = {repulsion(8, r8):.3f} eV/atom")
print(f"z=8 attraction H = {attraction(8, r8):.3f} eV/atom")
molar = e8 * constants.e * constants.N_A / 1000
print(f"z=8 cohesion converted = {molar:.0f} kJ/mol")
print(f"Bond length change, z=8 to 12 = {r12 - r8:.5f} nm")
print(f"Cohesion ratio, z=12 to 8 = {e12 / e8:.4f}")
print(f"z=8 curvature E'' = {curvature:.0f} eV/nm^2")
print(f"bcc volume per atom = {volume:.5f} nm^3")
print(f"bcc bulk modulus = {bulk_gpa:.0f} GPa")
for q_value, ratio_value in repulsion_ratios.items():
    energy_ratio = equilibrium(12, P, q_value)[1] / equilibrium(1, P, q_value)[1]
    print(f"q={q_value:.0f} 1/nm: cohesion ratio z=12 to 1 = {energy_ratio:.4f}")
    print(f"  repulsion ratio z=12 to 8 at equal H = {ratio_value:.4f}")
print("Positive fcc-bcc cohesion difference favours fcc:")
for cut, label in ((1.1, "one shell"), (1.5, "two shells"),
                   (6.0, "all shells to 6 bond lengths")):
    print(f"  {label}: {gaps[cut]:.4f} eV/atom")
for name in ("bcc", "fcc"):
    length, energy = shells[6.0][name]
    print(f"{name}, many shells: {length:.4f} nm, {energy:.3f} eV/atom")
print(f"Largest cohesion shift, cutoff 4 to 6 = {cutoff_shift:.1e} eV/atom")
print("Half-filled s-band energy / sqrt(second moment), no unit:")
for name, value in coefficients.items():
    print(f"  {name}: {value:.3f}")
print(f"Largest coefficient shift, mesh 32 to 48 = {mesh_shift:.1e}")
print(f"Max/min of energy/sqrt(z) = {root_spread:.2f}")
print(f"Max/min of energy/z = {linear_spread:.2f}")
print(f"Band-shape energy scale, fcc vs bcc = {shape_energy:.2f} eV/atom")
print(f"Rough Stoner I = {stoner:.1f} eV, moment = {moment:.1f} Bohr magnetons")
print(f"Gross exchange scale = {exchange:.2f} eV/atom")
print(f"kT at 300 K = {thermal:.4f} eV")
print("verified")
```

It prints:

```
Inputs: A = 4000 eV, xi = 25 eV
Inputs: p = 40 1/nm, q = 10 1/nm
Length slope 1/(2(p-q)) = 0.01667 nm
Cohesion exponent = 0.3333
Energy-per-bond exponent (fit) = -0.6667
z, bond length (nm), cohesion (eV/atom), energy per bond (eV)
 1  0.2154  2.176  4.351
 2  0.2269  2.741  2.741
 3  0.2337  3.138  2.092
 4  0.2385  3.454  1.727
 6  0.2452  3.954  1.318
 8  0.2500  4.351  1.088
12  0.2568  4.981  0.830
z=8 repulsion R = 1.450 eV/atom
z=8 attraction H = 5.802 eV/atom
z=8 cohesion converted = 420 kJ/mol
Bond length change, z=8 to 12 = 0.00676 nm
Cohesion ratio, z=12 to 8 = 1.1447
z=8 curvature E'' = 1741 eV/nm^2
bcc volume per atom = 0.01203 nm^3
bcc bulk modulus = 161 GPa
q=10 1/nm: cohesion ratio z=12 to 1 = 2.2894
  repulsion ratio z=12 to 8 at equal H = 0.6667
q=20 1/nm: cohesion ratio z=12 to 1 = 1.0000
  repulsion ratio z=12 to 8 at equal H = 1.0000
q=25 1/nm: cohesion ratio z=12 to 1 = 0.4368
  repulsion ratio z=12 to 8 at equal H = 1.0845
Positive fcc-bcc cohesion difference favours fcc:
  one shell: 0.6297 eV/atom
  two shells: 0.1168 eV/atom
  all shells to 6 bond lengths: 0.0431 eV/atom
bcc, many shells: 0.2466 nm, 5.316 eV/atom
fcc, many shells: 0.2531 nm, 5.359 eV/atom
Largest cohesion shift, cutoff 4 to 6 = 7.8e-06 eV/atom
Half-filled s-band energy / sqrt(second moment), no unit:
  chain: 0.901
  square: 0.810
  sc: 0.818
  bcc: 0.731
  fcc: 0.755
Largest coefficient shift, mesh 32 to 48 = 2.0e-03
Max/min of energy/sqrt(z) = 1.23
Max/min of energy/z = 2.92
Band-shape energy scale, fcc vs bcc = 0.19 eV/atom
Rough Stoner I = 0.9 eV, moment = 2.2 Bohr magnetons
Gross exchange scale = 1.09 eV/atom
kT at 300 K = 0.0259 eV
verified
```
